# Dose Decay and Steady Supply in Pulsed Growth from Precursor Headspace, part 2

A closed vessel supplies a metal precursor in pulses $k=1,2,3,\dots$, and the problem is how the dose changes from pulse to pulse. Contents and doses are counted in molecules. The headspace has volume $V$ and temperature $T$ and holds $n$ molecules of vapour, $n_k$ of them just before pulse $k$. At the saturation pressure $p_s$ the content is

$$
n_s=\frac{p_sV}{k_BT},
$$

where $k_B$ is Boltzmann's constant. The deficit is $n_s-n$.

In the simple model the headspace is well mixed and its temperature constant. During a pulse of length $t_p$ the outflow is $\kappa n$, with constant $\kappa$, and evaporation is neglected. The fraction of the vapour removed is

$$
x=1-e^{-\kappa t_p}.
$$

In the gap $t_g$ vapour enters at the net rate $(n_s-n)/\tau$, where $\tau$ is the refill time. This closes the fraction $r$ of the deficit:

$$
r=1-e^{-t_g/\tau}.
$$

One full cycle gives

$$
n_{k+1}=r\,n_s+q\,n_k,\qquad q=(1-x)(1-r).
$$

The steady content is $n^*$. The doses $D_k=x\,n_k$ approach the steady dose $D^*=x\,n^*$:

$$
D_k=D^*+(D_1-D^*)\,q^{\,k-1},\qquad D_1=x\,n_1,
$$

$$
\frac{1}{D^*}=\frac{1}{n_s}\left(\frac1x+\frac1r-1\right).
$$

For a start from saturation, the relative overshoot of the first dose has two equivalent forms:

$$
\frac{D_1}{D^*}-1=\frac{x(1-r)}{r},\qquad
\frac{D_1}{D^*}-1=\frac{x}{e^{t_g/\tau}-1}.
$$

Over a long run, the total excess over steady doses approaches

$$
E=\frac{D_1-D^*}{1-q}=\frac{x}{1-q}\,(n_1-n^*).
$$

With $R=|D_1/D^*-1|$ and an accepted relative distance $\varepsilon<R$, the first acceptable pulse for $0<q<1$ is

$$
k=1+\left\lceil\frac{\ln(R/\varepsilon)}{\ln(1/q)}\right\rceil ,
$$

where the brackets mean rounding up. The steady dose responds to a small relative change in $r$ with the weight

$$
\frac{\partial\ln D^*}{\partial\ln r}=\frac{D^*}{r\,n_s}.
$$

## Growth from a depleted headspace

The symbols carried over are these. The headspace holds $n_s$ precursor molecules at saturation and $n_k$ before pulse $k$. A pulse of length $t_p$ removes the fraction $x$ of the content, and evaporation with refill time $\tau$ closes the fraction $r=1-e^{-t_g/\tau}$ of the deficit in the gap $t_g$. The doses $D_k=x\,n_k$ obey

$$
D_k=D^*+(D_1-D^*)q^{\,k-1},\qquad q=(1-x)(1-r),\qquad \frac{n_s}{D^*}=\frac1x+\frac1r-1,
$$

and the steady content is $n^*=D^*/x$.

Consider pulsed growth of GaAs from triethylgallium in hydrogen carrier gas. Rough typical values are a vapour pressure of 5 Torr at 293 K and a total pressure of 100 Torr. The headspace has a volume of 50 cm³ and a depth of 3 cm. Carrier gas restores the total pressure after each pulse and stirs the headspace, but brings no precursor with it. The timing is $t_p=0.1$ s, $t_g=1.0$ s and $\tau=1.6$ s, and a pulse removes $x=0.30$. The vessel starts saturated.

The ideal gas law gives $n_s=8.24\times10^{18}$ molecules. The refill fraction is $r=1-e^{-1.0/1.6}=0.465$, and the memory factor is $q=0.70\times0.535=0.375$. The steady dose follows from

$$
\frac{n_s}{D^*}=\frac{1}{0.30}+\frac{1}{0.465}-1=4.48,\qquad D^*=0.223\,n_s=1.84\times10^{18}.
$$

This is 3.05 µmol per pulse, while the first dose, $0.30\,n_s=2.47\times10^{18}$ molecules, is 4.10 µmol. The first six doses are 2.472, 2.075, 1.926, 1.870, 1.850 and 1.842, in units of $10^{18}$ molecules. The ratio of the second to the first is 0.839, and that of the third to the second is 0.928. Carrying on with the first ratio would put the tenth dose at $0.839^9\approx0.21$ of the first, whereas the doses level off at 0.743 of it.

The first dose exceeds the steady one by $0.30\times0.535/0.465=35\,\%$. For a tolerance of 1 %, the settling formula gives $\ln(0.346/0.01)/\ln(1/0.375)=3.6$, rounded up to 4, so the fifth pulse is the first acceptable one. Sending the first four pulses to the exhaust would remove most of the transient, provided that they have the same length and spacing as the growth pulses.

To turn doses into layers, the number of gallium sites is needed. On GaAs(001) a square with the lattice constant $a=0.565$ nm as its side holds two gallium atoms in one layer, which gives $2/a^2=6.27\times10^{14}$ cm⁻². A wafer 150 mm in diameter then takes $1.107\times10^{17}$ atoms per monolayer. Let the gallium uptake be proportional to the dose, and let the conditions be set so that a steady pulse supplies one monolayer. The fraction of the drawn precursor that ends up on the wafer must be $1.107\times10^{17}/(1.837\times10^{18})=6.0\,\%$.

With this fraction held fixed, the first pulse supplies 1.35 monolayers. The total excess over a long run is $E=(2.472-1.837)\times10^{18}/(1-0.375)=1.02\times10^{18}$ molecules, or 0.55 monolayer of gallium. If all of it were later built into GaAs, with a thickness of $a/2$ per monolayer, it would add 0.16 nm. For a thick film this is negligible. For a structure whose first layers matter, the excess arrives at the worst place, and more than half of it comes with the first pulse. If the first pulse were set to one monolayer instead, each steady pulse would supply 0.74 monolayer, an error that accumulates over the whole film.

The numbers rest on a simplified vessel. Its assumptions can be relaxed one at a time, with the other settings held fixed; the changes below are relative to the steady dose of the simple model.

Evaporation does not stop while the valve is open. During the pulse both processes act:

$$
\frac{dn}{dt}=\frac{n_s-n}{\tau}-\kappa n=-\lambda\,(n-n_e),\qquad \lambda=\kappa+\frac1\tau,\qquad n_e=\frac{n_s}{\lambda\tau}.
$$

The second form is checked by multiplying out, since $\lambda n_e=n_s/\tau$. The solution is $n(t)=n_e+(n_k-n_e)e^{-\lambda t}$, and the dose is the integral of the outflow,

$$
D_k=\kappa\int_0^{t_p}n\,dt=\kappa\left[n_et_p+(n_k-n_e)\frac{1-e^{-\lambda t_p}}{\lambda}\right].
$$

Both the content after the pulse and the dose are linear functions of $n_k$ with a constant added. A deviation from the steady content is multiplied by $e^{-\lambda t_p}$ in the pulse and by $e^{-t_g/\tau}$ in the gap. The approach therefore remains geometric, with the ratio

$$
q'=e^{-\kappa t_p}e^{-(t_p+t_g)/\tau}=(1-x)\,e^{-(t_g+t_p)/\tau},
$$

where $x$ still stands for $1-e^{-\kappa t_p}$. In the example $q'=0.352$ instead of 0.375. Numerical integration by a Runge–Kutta method, pulse after pulse until the doses repeat, gives a steady dose 3.6 % higher. This number belongs to a single refill time. If the vapour refills by diffusion, as treated next, a steep gradient forms at the liquid while the valve is open, and for a headspace stirred after each pulse the steady dose is about 6 % higher than with instantaneous pulses and the same diffusion.

A single refill time is also a simplification. If the vapour has to diffuse upwards through the carrier gas, the deficit varies with the height $z$. Let $w(z,t)$ be the local deficit divided by the saturated concentration, $\mathcal D$ the diffusivity and $L$ the depth of the headspace. Then

$$
\frac{\partial w}{\partial t}=\mathcal D\frac{\partial^2w}{\partial z^2},\qquad w(0,t)=0,\qquad \frac{\partial w}{\partial z}(L,t)=0 .
$$

The liquid surface is saturated, and nothing passes through the lid. The functions $\sin[(2j+1)\pi z/2L]$ with $j=0,1,2,\dots$ satisfy both boundary conditions. Inserted into the equation, they decay at the rates $(2j+1)^2\pi^2\mathcal D/4L^2$. With $\tau$ now denoting the time of the slowest mode,

$$
\tau=\frac{4L^2}{\pi^2\mathcal D},\qquad g_j=e^{-(2j+1)^2t_g/\tau},
$$

where $g_j$ is the part of mode $j$ that survives the gap. A uniform deficit $w_0$ has the sine coefficients $(2w_0/L)\int_0^L\sin[(2j+1)\pi z/2L]\,dz=4w_0/[(2j+1)\pi]$. The average of each sine over the depth is $2/[(2j+1)\pi]$. The share of mode $j$ in the average deficit is the product of the two, divided by $w_0$:

$$
b_j=\frac{8}{\pi^2(2j+1)^2},\qquad \sum_jb_j=1 .
$$

The sum is one because at the start the modes together make up the whole deficit. If the headspace is stirred at each pulse, each gap begins with a uniform deficit and closes the same fraction of it,

$$
r_d=1-\sum_jb_jg_j .
$$

The derivation of the dose law used nothing about the refill except that a gap closes a fixed fraction of the deficit. The law therefore holds with $r_d$ in place of $r$, provided that each pulse still removes the fraction $x$ of the vapour present, that is, that the gas drawn has the mean composition of the headspace. In the example $r_d=0.566$ instead of 0.465, because the fast modes, which hold about a fifth of a uniform deficit, nearly vanish during the gap. The reciprocal formula then gives a steady dose 9.4 % higher. This gain rests on the proviso above. If the stirring comes only after the pulse and the outlet is at the lid, the pulse takes the upper 30 % of the gas, which is the most depleted part. The steady dose in the example is then within about 0.2 % of the simple model, and the overshoot stays near 35 %.

Without stirring, the profile is carried from one cycle to the next. Assume that a pulse, together with the carrier gas that restores the pressure, lowers the concentration by the factor $1-x$ at every height. Then $1-w$ becomes $(1-x)(1-w)$, which means that $w$ becomes $x+(1-x)w$: the old deficit shrinks and a uniform deficit $x$ is added. Let $W_{j,k}$ be the contribution of mode $j$ to the average deficit before pulse $k$. It obeys

$$
W_{j,k+1}=g_j\bigl[x\,b_j+(1-x)W_{j,k}\bigr],\qquad W_{j,1}=0 .
$$

This has the same structure as the cycle equation for $n_k$. Its fixed point and solution are

$$
W_j^*=\frac{x\,b_jg_j}{1-(1-x)g_j},\qquad W_{j,k}=W_j^*\left\{1-[(1-x)g_j]^{k-1}\right\}.
$$

The dose is $x\,n_s(1-\sum_jW_{j,k})$, and its excess over the steady value is

$$
D_k-D^*_{\text{u}}=x\,n_s\sum_jW_j^*\,[(1-x)g_j]^{k-1},\qquad D^*_{\text{u}}=x\,n_s\Bigl(1-\sum_jW_j^*\Bigr).
$$

This is a sum of geometric sequences. Since $g_0$ is the largest decay factor, the last one to survive has the ratio $(1-x)g_0=q$. In the example the faster modes hardly affect this ratio: a solution of the diffusion equation on a grid of 200 cells gives 0.3745 for the first ratio of successive excesses, against $q=0.3747$. They do affect the steady dose, which is 6.5 % above the simple model, because the part of each new deficit that they hold nearly vanishes during the gap. This gain depends on the even dilution. If the carrier gas entered as a separate layer under the lid, the new deficit would lie far from the liquid, and the steady dose in the example would fall about 3 % below that of the simple model. If in addition the pulse drew its gas from under the lid, it would fall about 18 % below. With the gap shortened to 0.08 s, the same calculation gives 0.654 for the first ratio and 0.666 between pulses 13 and 14. The fast modes then survive long enough to make the first steps steeper.

The extraction fraction, too, can change during the run, because the precursor is much heavier than the carrier gas. Suppose that the valve passes choked flow, in which the gas leaves at the speed of sound in the narrowest section. At fixed temperature, and with the change in the ratio of heat capacities neglected, $\kappa$ is proportional to $M^{-1/2}$, where $M$ is the mean molar mass of the mixture. At saturation the vapour makes up 5 % of the gas, yet it raises $M$ from about 2 g/mol for hydrogen to 9.8 g/mol. A depleted headspace is lighter and empties faster. If $x$ is the fraction drawn at saturation, the fraction drawn at the content $n$ is

$$
x(n)=1-(1-x)^{\sqrt{M(n_s)/M(n)}},
$$

because the exponent $\kappa t_p$ is multiplied by the square root. Repeating the cycle with this fraction until it settles gives $x=0.332$ and a steady dose 7.8 % higher. The cycle equation is no longer linear, so the approach is geometric only close to the steady state.

Together, the mass effect and stirred diffusion raise the steady dose by 15.8 %. Neither changes the first dose, which still comes from a saturated headspace. The first-pulse overshoot therefore falls from 35 % to $1.346/1.158-1\approx16\,\%$. Evaporation with the valve open lowers the overshoot further, to about 12 %. Both values assume that the gas drawn has the mean composition. With the outlet at the lid and stirring after the pulse, the 16 % becomes about 25 %. If the carrier gas instead stays as a layer under the lid, the steady dose without the mass effect is about 18 % below that of the simple model, as found above, which corresponds to an overshoot of $1.346/0.819-1\approx64\,\%$, above that of the simple model. The size and even the sign of the correction thus depend on how gas leaves and enters the vessel.

One effect lies outside the model, which keeps the gas at constant temperature. Gas that expands during a pulse cools. If no heat entered from the walls, the loss of 30 % of the gas would cool the rest by about 30 K, enough to supersaturate the vapour, and some of it could condense. Heat from the walls reduces the cooling, but a pulse of 0.1 s may be too short to remove all of it.

The effects estimated next are smaller than the mass effect and diffusion. Evaporation takes heat from the liquid. With a rough latent heat of 41 kJ/mol and one steady dose per 1.1 s, the mean cooling power is $3.05\times10^{-6}\times41\,000/1.1=0.114$ W. If 0.5 W flows in from the bath per kelvin, the liquid is 0.23 K colder than the bath. The Clausius–Clapeyron relation, $\Delta p_s/p_s\approx\ell\,\Delta T/(\mathcal RT^2)$ with molar latent heat $\ell$ and gas constant $\mathcal R$, turns this into a loss of 1.3 % in vapour pressure, and the steady dose falls by about as much. The vapour that evaporates in a gap raises the pressure by $0.223\times5=1.1$ Torr, about 1 % of the total.

Evaporation also sets up a drift of the gas away from the liquid, which helps diffusion. In a steady layer with stagnant carrier gas, the flux at a given gradient of the vapour's mole fraction $X$ is larger by the factor $1/(1-X)$. Averaged over a layer that runs from $X=0.05$ at the liquid to zero, the increase is $-\ln(0.95)/0.05-1=2.6\,\%$. If the far end also contains vapour, the average is larger, but it stays below $1/0.95-1=5.3\,\%$.

The effect of such a change on the dose follows from $r=1-e^{-t_g/\tau}$. Differentiation gives $\partial\ln r/\partial\ln(1/\tau)=(t_g/\tau)(1-r)/r=0.72$ in the example, and the steady dose responds to $r$ with the weight $D^*/(r\,n_s)=0.48$. In the simple model a change in the refill rate thus reaches the steady dose with a weight of about 0.35, to first order. With stirred diffusion the weight is smaller, about 0.2. By this estimate the drift raises the dose by less than 2 %.

The refill time itself can be set beside two estimates. With a rough diffusivity of 0.3 cm²/s at 760 Torr, inversely proportional to pressure, the slowest diffusion mode in a headspace 3 cm deep at 100 Torr has $\tau=1.6$ s, the value used. If instead the surface were the bottleneck, and every molecule that strikes it condensed, the refill time would be $L$ divided by a quarter of the mean thermal speed, or 0.6 ms. Transport through the carrier gas is slower by more than a factor of a thousand, so within these estimates it controls the refill.

Set beside a real GaAs process, the pressures and the temperature are of a realistic size, while the heat link and the delivered fraction depend on the equipment. The gap of 1.0 s is short for a complete cycle with an arsenic pulse and purges. If the cycle leaves three refill times between gallium pulses, the overshoot in the simple model is $0.30/(e^3-1)\approx1.6\,\%$, and depletion hardly matters. Carrier gas bubbled through the liquid would bring vapour with it and break the assumption that refill comes from evaporation into a closed headspace. The assumption about the surface matters as well. Where uptake is self-limiting, an excess dose adds no gallium once the surface is saturated. The requirement is then that the smallest dose of the run, which after an idle start is the steady dose and not the first, be large enough to saturate the surface.
